**Dust charging with and without electron depletion**

The program solves the steady charge of equal negative grains together with quasineutrality, $n_e=n_i-Zn_d$. Here $Z$ is the number of excess electrons per grain, and $n_e$, $n_i$ and $n_d$ are the free-electron, ion and grain densities. It asserts that Newtonian orbits reproduce the collection cross-sections and that velocity quadrature reproduces the collection rates. A discrete-charge master equation is required to agree with the continuous solution to within half an electron. Further assertions cover the fall of $Z$ and the rise of $Zn_d$ with grain density, the logarithmic slope, and the dilute and dense limits. For the example, the fixed-density charge is 251 electrons, whereas the self-consistent charge is 92, with 8% as many free electrons as ions. The output also shows how collisions, ion drift, electron heating and ion loss to the dust change these values.

## Numerical check

```python
"""Charge of dust grains in a plasma when the grains deplete free electrons.

Result under test: grains of radius a carrying Z excess electrons obey
    1 - Z*nd/ni = mu*(1 + tau*z)*exp(z),   z = Z/ZT,
where nd, ni, ne are grain, ion and free-electron densities, ne = ni - Z*nd,
ZT = 4*pi*eps0*a*k*Te/e^2, tau = Te/Ti, mu = (ion/electron mean thermal speed).
Hence Z falls and Z*nd rises as nd rises, at fixed ni, Te and Ti.
SI units inside, temperatures in eV; densities are printed in cm^-3.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import lambertw

QE, ME, EPS0 = const.e, const.m_e, const.epsilon_0
COULOMB = QE / (4 * np.pi * EPS0)      # volt metre per elementary charge
CM3 = 1e6                              # one cm^-3 in m^-3
MTORR = const.torr * 1e-3

# Chosen round parameters
radius = 50e-9
te, ti = 3.0, 0.03
ion_mass_u = 40.0
mi = ion_mass_u * const.atomic_mass
ni = 1e10 * CM3
nd = 1e8 * CM3
field_b = 0.020
cx_cross_section = 1e-18               # rough charge-exchange value, m^2
wall_length = 0.05                     # volume-to-loss-area length, m
work_function = 4.0                    # eV, for the field-emission estimate


def mean_speed(temp_ev, mass):
    return np.sqrt(8 * temp_ev * QE / (np.pi * mass))


def thermal_charge(te_ev):
    return te_ev * radius / COULOMB


def root(func, low, high):
    return brentq(func, low, high, xtol=1e-13, rtol=1e-13)


def thermal_ion_flux(charge, te_ev=te):
    """Ion collection rate divided by pi a^2 ni."""
    return mean_speed(ti, mi) * (1 + charge * COULOMB / (radius * ti))


def solve_charge(grain_density, ion_density=ni, te_ev=te,
                 ion_flux=thermal_ion_flux):
    """Self-consistent Z at given ion density."""
    zt = thermal_charge(te_ev)
    upper = 20 * zt
    if grain_density > 0:
        upper = min(upper, ion_density / grain_density)

    def net(charge):
        free = 1 - charge * grain_density / ion_density
        return (free * np.exp(-charge / zt)
                - ion_flux(charge, te_ev) / mean_speed(te_ev, ME))
    return root(net, 0.0, upper)


zt = thermal_charge(te)
tau = te / ti
ve, vi = mean_speed(te, ME), mean_speed(ti, mi)
mu = vi / ve
z_iso = solve_charge(0.0)
z_dusty = solve_charge(nd)
free_fraction = 1 - z_dusty * nd / ni


# Test: critical impact parameter from Newtonian orbits (a = v = m = 1)
def closest_approach(impact, energy_ratio):
    def motion(t, y):
        r3 = (y[0]**2 + y[1]**2)**1.5
        return [y[2], y[3], 0.5 * energy_ratio * y[0] / r3,
                0.5 * energy_ratio * y[1] / r3]

    def turning(t, y):
        return y[0] * y[2] + y[1] * y[3]
    turning.terminal, turning.direction = True, 1
    sol = solve_ivp(motion, (0, 9000), [-3000.0, impact, 1.0, 0.0],
                    method="DOP853", rtol=1e-9, atol=1e-9, events=turning)
    assert len(sol.t_events[0]) == 1
    return np.hypot(*sol.y_events[0][0][:2])


orbit_results = []
for energy_ratio, low in ((-3.0, 1.0), (0.5, 0.2)):
    b_crit = brentq(lambda b: closest_approach(b, energy_ratio) - 1,
                    low, 4.0, xtol=1e-7)
    orbit_results.append(b_crit**2)
    # tolerance covers the finite starting distance of 3000 radii
    assert abs(b_crit**2 / (1 - energy_ratio) - 1) < 2e-3


# Test: Maxwellian average of speed times cross-section, by quadrature
def averaged_flux(temp_ev, mass, surface_energy_ev):
    scale = np.sqrt(2 * temp_ev * QE / mass)
    ratio = surface_energy_ev / temp_ev
    start = np.sqrt(max(ratio, 0.0))

    def integrand(u):
        return 4 / np.sqrt(np.pi) * u * np.exp(-u * u) * (u * u - ratio)
    return scale * quad(integrand, start, start + 12, epsabs=1e-13)[0]


for charge in (z_dusty, z_iso):
    energy = charge * COULOMB / radius
    assert np.isclose(averaged_flux(te, ME, energy),
                      ve * np.exp(-charge / zt), rtol=1e-7)
    assert np.isclose(averaged_flux(ti, mi, -energy),
                      vi * (1 + tau * charge / zt), rtol=1e-7)


# Test: discrete-charge master equation with self-consistent free electrons
def discrete_cloud(grain_density):
    k = np.arange(0, 701)
    electron_rate = ve * np.exp(-k / zt)
    ion_rate = vi * (1 + tau * k / zt)

    def moments(fraction):
        steps = np.log(fraction * electron_rate[:-1] / ion_rate[1:])
        logp = np.concatenate(([0.0], np.cumsum(steps)))
        p = np.exp(logp - logp.max())
        p /= p.sum()
        mean = p @ k
        return mean, np.sqrt(p @ (k - mean)**2)
    if grain_density == 0:
        return moments(1.0)
    fraction = brentq(lambda f: f - 1 + moments(f)[0] * grain_density / ni,
                      1e-5, 1.0, xtol=1e-13)
    return moments(fraction)


for density in (0.0, 1e7 * CM3, 3e7 * CM3, nd):
    assert abs(discrete_cloud(density)[0] - solve_charge(density)) < 0.5
mean_iso, spread_iso = discrete_cloud(0.0)
mean_dusty, spread_dusty = discrete_cloud(nd)

# Test: monotonic trends, slope, dilute law and dense limit
scan = np.logspace(4, 10, 61) * CM3
charges = np.array([solve_charge(d) for d in scan])
assert np.all(np.diff(charges) < 0)
assert np.all(np.diff(charges * scan) > 0)
assert np.all(charges * scan < ni)


def slope_formula(grain_density):
    charge = solve_charge(grain_density)
    z = charge / zt
    p = charge * grain_density / (ni - charge * grain_density)
    return -p / (p + z + tau * z / (1 + tau * z))


for density in (1e6 * CM3, 1e7 * CM3, nd, 1e9 * CM3):
    h = 1e-4
    numeric = np.log(solve_charge(density * np.exp(h))
                     / solve_charge(density * np.exp(-h))) / (2 * h)
    assert np.isclose(numeric, slope_formula(density), rtol=1e-5)

dilute = 1e5 * CM3
dilute_drop = zt * dilute / ni / (1 + tau / (1 + tau * z_iso / zt))
assert np.isclose(1 - solve_charge(dilute) / z_iso, dilute_drop, rtol=0.01)
very_dense = 1e14 * CM3                # mathematical limit only
assert np.isclose(1 - solve_charge(very_dense) * very_dense / ni, mu,
                  rtol=0.02)


# Density ratio needed for a given charge, and the half-charge grain density
def required_ratio(charge):
    return mu * (1 + tau * charge / zt) * np.exp(charge / zt)


half_density = ni * (1 - required_ratio(z_iso / 2)) / (z_iso / 2)
assert abs(discrete_cloud(half_density)[0] - z_iso / 2) < 0.5

# Other closures: fixed electron density, denser plasma, hotter electrons
ne_fixed = ni
z_fixed_ne = root(lambda q: np.exp(-q / zt) - thermal_ion_flux(q) / ve
                  * (1 + q * nd / ne_fixed), 0.0, 20 * zt)
ni_raised = ne_fixed + z_fixed_ne * nd
assert z_dusty < z_fixed_ne < z_iso
assert np.isclose(solve_charge(nd, ion_density=ni_raised), z_fixed_ne)
target = 0.9 * z_iso
ni_for_90 = target * nd / (1 - required_ratio(target))
assert np.isclose(solve_charge(nd, ion_density=ni_for_90), target)
mild = 1e7 * CM3
te_restore = root(lambda t: solve_charge(mild, te_ev=t) - z_iso, te, 3 * te)
z_hot = solve_charge(nd, te_ev=2 * te)
assert z_dusty < z_hot < ni / nd < z_iso
assert solve_charge(nd, te_ev=100 * te) < ni / nd

# Neglected effect: charge-exchange collisions near the grain
debye_ion = np.sqrt(EPS0 * ti / (QE * ni))


def collisional_flux(pressure):
    path = ti * QE / (pressure * cx_cross_section)

    def flux(charge, te_ev=te):
        capture = debye_ion * lambertw(
            charge * COULOMB / (ti * debye_ion)).real
        return thermal_ion_flux(charge) + vi * capture**3 / (radius**2 * path)
    return flux, path


collision_rows = []
for p_mtorr in (20, 100):
    flux, path = collisional_flux(p_mtorr * MTORR)
    pair = (solve_charge(0.0, ion_flux=flux), solve_charge(nd, ion_flux=flux))
    assert pair[1] < pair[0] < z_iso and pair[1] < z_dusty
    collision_rows.append((p_mtorr, path, *pair))

# Neglected effect: ions drifting at the dust-free Bohm speed (energy Te/2)
bohm = np.sqrt(te * QE / mi)


def drifting_flux(charge, te_ev=te):
    return bohm * (1 + 2 * charge * COULOMB / (radius * te_ev))


drift_iso = solve_charge(0.0, ion_flux=drifting_flux)
drift_dusty = solve_charge(nd, ion_flux=drifting_flux)
assert drift_dusty < drift_iso

# Neglected effect: ion loss to grains with an imposed, unchanged ion source
# (wall loss assumes bulk ion density at the sheath edge and the dust-free
# Bohm speed; collisions lower the edge density and hence the wall loss)
wall_loss = bohm / wall_length


def dust_loss(charge):
    return nd * np.pi * radius**2 * thermal_ion_flux(charge)


ni_source = root(lambda x: x * (wall_loss + dust_loss(
    solve_charge(nd, ion_density=x * ni))) - wall_loss, 0.05, 1.0) * ni
z_source = solve_charge(nd, ion_density=ni_source)
assert z_source < z_dusty

# Length scales and field emission
cell_radius = (3 / (4 * np.pi * nd))**(1 / 3)
gyroradius = ME * ve / (QE * field_b)
surface_field = z_iso * COULOMB / radius**2
tunnel_exponent = (4 * np.sqrt(2 * ME) * (work_function * QE)**1.5
                   / (3 * const.hbar * QE * surface_field))
assert radius / debye_ion < 0.01 and 1.5 * radius / cell_radius < 0.01
assert gyroradius > 1000 * radius and tunnel_exponent > 100

print(f"grain radius: {radius*1e9:.0f} nm; ion mass: {ion_mass_u:.0f} u")
print(f"Te: {te:.2f} eV; Ti: {ti:.3f} eV; Te/Ti: {tau:.0f}")
print(f"ion density: {ni/CM3:.2e} cm^-3; grain density: {nd/CM3:.2e} cm^-3")
print(f"mean speeds: electron {ve:.3e} m/s, ion {vi:.1f} m/s")
print(f"speed ratio mu: {mu:.3e}; charge scale ZT: {zt:.2f}")
print(f"H = ZT nd/ni: {zt*nd/ni:.4f}")
print(f"orbit test b^2/a^2, U(a)/E=-3: {orbit_results[0]:.4f}")
print(f"orbit test b^2/a^2, U(a)/E=+0.5: {orbit_results[1]:.4f}")
print(f"fixed-density charge Z0: {z_iso:.1f} e; z0: {z_iso/zt:.4f}")
print(f"fixed-density dust charge Z0 nd: {z_iso*nd/CM3:.3e} e cm^-3")
print(f"ratio Z0 nd/ni: {z_iso*nd/ni:.3f}; bound ni/nd: {ni/nd:.1f}")
print(f"self-consistent charge Z: {z_dusty:.1f} e; z: {z_dusty/zt:.4f}")
print(f"free electrons: {free_fraction*ni/CM3:.3e} cm^-3")
print(f"ne/ni: {free_fraction:.4f}; Z/Z0: {z_dusty/z_iso:.3f}")
print(f"overestimate Z0/Z: {z_iso/z_dusty:.2f}")
print(f"surface potential: fixed {-z_iso*COULOMB/radius:.2f} V, "
      f"self-consistent {-z_dusty*COULOMB/radius:.2f} V")
print(f"slope dlnZ/dlnnd at example: {slope_formula(nd):.3f}")
for density in (1e6, 1e7, 3e7, 1e8, 3e8):
    q = solve_charge(density * CM3)
    print(f"scan nd {density:.0e} cm^-3: Z {q:.1f} e, "
          f"ne/ni {1-q*density*CM3/ni:.4f}, Z/Z0 {q/z_iso:.3f}")
print(f"dilute law at {dilute/CM3:.0e} cm^-3: drop {dilute_drop:.3e}, "
      f"solved {1-solve_charge(dilute)/z_iso:.3e}")
print(f"grain density for half charge: {half_density/CM3:.3e} cm^-3")
print(f"master equation, isolated: {mean_iso:.1f} +/- {spread_iso:.1f} e")
print(f"master equation, dusty: {mean_dusty:.1f} +/- {spread_dusty:.1f} e")
print(f"fixed ne = {ne_fixed/CM3:.0e} cm^-3: Z {z_fixed_ne:.1f} e, "
      f"ni {ni_raised/CM3:.3e} cm^-3")
print(f"ni needed for 0.9 Z0: {ni_for_90/CM3:.3e} cm^-3")
print(f"Te restoring Z0 at nd {mild/CM3:.0e} cm^-3: {te_restore:.2f} eV")
print(f"Z at example nd with Te {2*te:.1f} eV: {z_hot:.1f} e")
print(f"assumed charge-exchange cross-section: {cx_cross_section:.1e} m^2")
for p_mtorr, path, q0, q1 in collision_rows:
    print(f"collisions {p_mtorr} mTorr: path {path*1e3:.2f} mm, "
          f"isolated {q0:.1f} e, dusty {q1:.1f} e")
print(f"drift at sqrt(kTe/mi): isolated {drift_iso:.1f} e, dusty {drift_dusty:.1f} e")
print(f"wall-loss length: {wall_length*100:.0f} cm")
print(f"ion loss rates: wall (edge density = ni) {wall_loss:.2e} 1/s, "
      f"dust {dust_loss(z_dusty):.2e} 1/s")
print(f"fixed ion source: ni {ni_source/CM3:.2e} cm^-3, Z {z_source:.1f} e")
print(f"ion Debye length: {debye_ion*1e6:.2f} um; "
      f"a/Debye: {radius/debye_ion:.4f}")
print(f"grain cell radius: {cell_radius*1e6:.2f} um; "
      f"1.5 a/cell: {1.5*radius/cell_radius:.4f}")
print(f"electron gyroradius at {field_b*1e3:.0f} mT: {gyroradius*1e6:.0f} um")
print(f"surface field, isolated grain: {surface_field*1e-8:.2f} MV/cm")
print(f"uniform-field tunnelling exponent, work function {work_function:.1f} eV: "
      f"{-tunnel_exponent:.0f}")
print("all tests passed")
```

Running it gives:

```
grain radius: 50 nm; ion mass: 40 u
Te: 3.00 eV; Ti: 0.030 eV; Te/Ti: 100
ion density: 1.00e+10 cm^-3; grain density: 1.00e+08 cm^-3
mean speeds: electron 1.159e+06 m/s, ion 429.3 m/s
speed ratio mu: 3.703e-04; charge scale ZT: 104.17
H = ZT nd/ni: 1.0417
orbit test b^2/a^2, U(a)/E=-3: 3.9990
orbit test b^2/a^2, U(a)/E=+0.5: 0.5002
fixed-density charge Z0: 251.2 e; z0: 2.4115
fixed-density dust charge Z0 nd: 2.512e+10 e cm^-3
ratio Z0 nd/ni: 2.512; bound ni/nd: 100.0
self-consistent charge Z: 92.0 e; z: 0.8832
free electrons: 8.000e+08 cm^-3
ne/ni: 0.0800; Z/Z0: 0.366
overestimate Z0/Z: 2.73
surface potential: fixed -7.23 V, self-consistent -2.65 V
slope dlnZ/dlnnd at example: -0.860
scan nd 1e+06 cm^-3: Z 249.3 e, ne/ni 0.9751, Z/Z0 0.993
scan nd 1e+07 cm^-3: Z 232.0 e, ne/ni 0.7680, Z/Z0 0.923
scan nd 3e+07 cm^-3: Z 191.0 e, ne/ni 0.4270, Z/Z0 0.760
scan nd 1e+08 cm^-3: Z 92.0 e, ne/ni 0.0800, Z/Z0 0.366
scan nd 3e+08 cm^-3: Z 32.8 e, ne/ni 0.0165, Z/Z0 0.131
dilute law at 1e+05 cm^-3: drop 7.372e-04, solved 7.375e-04
grain density for half charge: 6.765e+07 cm^-3
master equation, isolated: 251.5 +/- 8.6 e
master equation, dusty: 92.0 +/- 7.0 e
fixed ne = 1e+10 cm^-3: Z 179.2 e, ni 2.792e+10 cm^-3
ni needed for 0.9 Z0: 7.729e+10 cm^-3
Te restoring Z0 at nd 1e+07 cm^-3: 3.33 eV
Z at example nd with Te 6.0 eV: 96.1 e
assumed charge-exchange cross-section: 1.0e-18 m^2
collisions 20 mTorr: path 1.80 mm, isolated 232.5 e, dusty 91.3 e
collisions 100 mTorr: path 0.36 mm, isolated 194.7 e, dusty 89.0 e
drift at sqrt(kTe/mi): isolated 405.5 e, dusty 98.3 e
wall-loss length: 5 cm
ion loss rates: wall (edge density = ni) 5.38e+04 1/s, dust 3.01e+04 1/s
fixed ion source: ni 7.08e+09 cm^-3, Z 67.5 e
ion Debye length: 12.88 um; a/Debye: 0.0039
grain cell radius: 13.37 um; 1.5 a/cell: 0.0056
electron gyroradius at 20 mT: 330 um
surface field, isolated grain: 1.45 MV/cm
uniform-field tunnelling exponent, work function 4.0 eV: -378
all tests passed
```
